# Thermal Doppler width of a 13.5 nm tin line at 30 eV: a numerical check

```python
"""
Result under test: thermal Doppler full width at half maximum (FWHM)
    width = lambda0 * sqrt(8 ln2 * kT / (M c^2))
lambda0: rest wavelength, kT: ion temperature as energy, M: ion mass,
c: speed of light. Case: tin, 13.5 nm, 30 eV.
The reference width comes from an isotropic 3D Maxwell gas with the exact
relativistic Doppler relation; half-maximum points are found numerically.
Photon-count weighting by direction (relative order v/c) is left out.
The program also sizes effects that the thermal formula neglects.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import erf, voigt_profile

c, e, hbar, me = sc.c, sc.e, sc.hbar, sc.m_e
u = sc.atomic_mass
a0 = sc.physical_constants["Bohr radius"][0]
coulomb = e**2 / (4 * np.pi * sc.epsilon_0)
lam = 13.5e-9          # m
T_eV = 30.0            # ion and electron temperature
mass_u = 118.71        # mean atomic mass of tin
pm = 1e-12


def sigma_rel(T, m_u):
    """Standard deviation of one velocity component divided by c."""
    return np.sqrt(T * e / (m_u * u * c**2))


def fwhm_formula(T, m_u):
    return lam * np.sqrt(8 * np.log(2) * T * e / (m_u * u * c**2))


def profile_3d(y, s):
    """Line profile at relative shift x = y*s from the 3D speed distribution.
    At fixed speed the direction cosine is uniform, so the exact Doppler
    relation spreads the line evenly between its two extreme shifts."""
    x = y * s
    beta_min = abs(x * (2 + x) / ((1 + x)**2 + 1))
    low = beta_min / s

    def integrand(w):
        return w * np.exp(-w * w / 2) * np.sqrt(1 - (w * s)**2)
    return quad(integrand, low, low + 12, epsabs=1e-13, epsrel=1e-12)[0]


def fwhm_numeric(T, m_u):
    s = sigma_rel(T, m_u)
    half = profile_3d(0.0, s) / 2
    right = brentq(lambda y: profile_3d(y, s) - half, 0.1, 4)
    left = brentq(lambda y: profile_3d(y, s) - half, -4, -0.1)
    return lam * s * (right - left)


# Main result, and its scaling on a light hot ion
width = fwhm_formula(T_eV, mass_u)
width_num = fwhm_numeric(T_eV, mass_u)
assert abs(width_num / width - 1) < 1e-7
# here (v/c)^2 is about 1e-6, so first order is good to about that level
assert abs(fwhm_numeric(1000.0, 1.008) / fwhm_formula(1000.0, 1.008) - 1) < 1e-5

s = sigma_rel(T_eV, mass_u)
v_th = s * c


# One velocity component: integrate out the two transverse components
def component_density(z):
    f = quad(lambda r: 2 * np.pi * r * np.exp(-(r * r + z * z) / 2), 0, 12)[0]
    return f / (2 * np.pi)**1.5


for z in (0.0, 0.7, 2.0):
    gauss = np.exp(-z * z / 2) / np.sqrt(2 * np.pi)
    assert abs(component_density(z) - gauss) < 1e-9


# Second-order Doppler shift: mean of gamma - 1 over the speed distribution
def gamma_minus_one(w):
    b2 = (w * s)**2
    g = 1 / np.sqrt(1 - b2)
    return g * g * b2 / (g + 1)


mean_scaled = quad(lambda w: np.sqrt(2 / np.pi) * w * w * np.exp(-w * w / 2)
                   * gamma_minus_one(w) / s**2, 0, 14)[0]
assert abs(mean_scaled - 1.5) < 1e-6
shift2 = lam * 1.5 * s**2

# Isotopes: mass number times atomic mass unit is accurate enough here
w112, w124 = fwhm_formula(T_eV, 112), fwhm_formula(T_eV, 124)
mass_shift = lam * me / u * (1 / 112 - 1 / 124)


# Amplitude decay exp(-nu t) gives half maximum at detuning nu
def spectrum(det):
    return quad(lambda t: np.exp(-t) * np.cos(det * t), 0, 40, limit=200)[0]


assert abs(spectrum(1.0) / spectrum(0.0) - 0.5) < 1e-8


def lorentz_width(nu):
    """Wavelength FWHM for amplitude decay rate nu."""
    return lam**2 * 2 * nu / (2 * np.pi * c)


nu_test = 1e12
omega0 = 2 * np.pi * c / lam
exact_width = 2 * np.pi * c * (1 / (omega0 - nu_test) - 1 / (omega0 + nu_test))
assert abs(exact_width / lorentz_width(nu_test) - 1) < 1e-6
A = 1e12               # 1/s, chosen decay rate
natural = lorentz_width(A / 2)

# Electron collisions: weak phase kicks on Coulomb orbits
charge = 10
v_e = np.sqrt(8 * T_eV * e / (np.pi * me))
b90 = charge * coulomb / (me * v_e**2)
dipole = a0            # chosen dipole length
K = 2 * dipole * coulomb / (hbar * v_e)
max_phase = K / b90
assert max_phase < 1


# Velocity change on an attractive Coulomb orbit, in units v = b90 = 1
def orbit(t, q):
    r3 = (q[0]**2 + q[1]**2)**1.5
    return [q[2], q[3], -q[0] / r3, -q[1] / r3]


for b in (1.0, 3.0):
    sol = solve_ivp(orbit, (0, 4000), [-2000.0, b, 1.0, 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-11)
    dv = np.hypot(sol.y[2, -1] - 1, sol.y[3, -1])
    # start and end at finite distance limit the accuracy to about 1e-3
    assert abs(dv / (2 / np.sqrt(1 + b * b)) - 1) < 5e-3


def debye(n):
    return np.sqrt(sc.epsilon_0 * T_eV * e / (n * e**2))


def collision_rate(n):
    return n * v_e * np.pi / 6 * K**2 * np.log(1 + (debye(n) / b90)**2)


n_e = 1e25             # 1/m^3, equal to 1e19 1/cm^3
ratio_D = debye(n_e) / b90
# sum over impact parameters; direction average of cos^2 done explicitly
cos2 = quad(lambda m: m * m / 2, -1, 1)[0]
area = quad(lambda b: 2 * np.pi * b * 0.5 * cos2 / (1 + b * b),
            0, ratio_D, limit=200)[0]
assert abs(n_e * v_e * K**2 * area / collision_rate(n_e) - 1) < 1e-6
coll19 = lorentz_width(collision_rate(n_e))
coll20 = lorentz_width(collision_rate(10 * n_e))

# Voigt width, with the convolution checked by direct quadrature
g = (natural + coll19) / 2 / (lam * s)     # Lorentz half width over sigma
v0 = voigt_profile(0, 1, g)
xh = brentq(lambda x: voigt_profile(x, 1, g) - v0 / 2, 0.1, 10)


def convolution(x):
    return quad(lambda t: np.exp(-t * t / 2) / np.sqrt(2 * np.pi)
                * g / np.pi / ((x - t)**2 + g * g),
                -12, 12, points=[x], limit=300)[0]


assert abs(convolution(xh) / convolution(0.0) - 0.5) < 1e-6
voigt_width = 2 * xh * lam * s

# Thin shell expanding at the ion sound speed
U = np.sqrt(charge * T_eV * e / (mass_u * u))
R = U / v_th


def shell(x):
    return quad(lambda th: 0.5 * np.sin(th)
                * np.exp(-(x - R * np.cos(th))**2 / 2), 0, np.pi)[0]


def shell_closed(x):
    return (np.sqrt(np.pi / 2) / (2 * R)
            * (erf((x + R) / np.sqrt(2)) - erf((x - R) / np.sqrt(2))))


for x in (0.0, 1.5, 3.5):
    assert abs(shell(x) - shell_closed(x)) < 1e-8
xs = brentq(lambda x: shell(x) - shell(0.0) / 2, 0.1, R + 6)
shell_width = 2 * xs * lam * s

# Self-absorption in a uniform slab
tau0 = 10.0


def slab(x):
    return 1 - np.exp(-tau0 * np.exp(-x * x / 2))


xt = brentq(lambda x: slab(x) - slab(0.0) / 2, 0.1, 8)
tau_half = -np.log(1 - slab(0.0) / 2)
factor = np.sqrt(np.log(tau0 / tau_half) / np.log(2))
assert abs(2 * xt * lam * s / width - factor) < 1e-8

photon = sc.h * c / lam / e
band = 0.02 * lam

print(f"rest wavelength: {lam*1e9:.1f} nm")
print(f"temperature kT: {T_eV:.1f} eV")
print(f"mean tin mass: {mass_u:.2f} u")
print(f"rest energy M c^2: {mass_u*u*c**2/e:.4e} eV")
print(f"kT/(M c^2): {s**2:.4e} (no unit)")
print(f"one-component velocity spread / c: {s:.4e} (no unit)")
print(f"one-component velocity spread: {v_th:.0f} m/s")
print(f"factor 2 sqrt(2 ln2): {2*np.sqrt(2*np.log(2)):.4f} (no unit)")
print(f"relative FWHM: {width/lam:.4e} (no unit)")
print(f"wavelength standard deviation: {lam*s/pm:.4f} pm")
print(f"Doppler FWHM, formula: {width/pm:.4f} pm")
print(f"Doppler FWHM, 3D gas numerically: {width_num/pm:.4f} pm")
print(f"photon energy: {photon:.2f} eV")
print(f"Doppler FWHM in energy: {photon*width/lam*1e3:.3f} meV")
print(f"mean second-order shift: {shift2/pm:.2e} pm")
print(f"FWHM for mass number 112: {w112/pm:.4f} pm")
print(f"FWHM for mass number 124: {w124/pm:.4f} pm")
print(f"normal mass shift, 112 to 124: {mass_shift/pm:.4f} pm")
print(f"chosen decay rate A: {A:.1e} 1/s")
print(f"natural FWHM: {natural/pm:.3f} pm")
print(f"ion charge number: {charge} (no unit)")
print(f"electron density: {n_e*1e-6:.1e} 1/cm^3")
print(f"mean electron speed: {v_e:.3e} m/s")
print(f"chosen dipole length: {dipole*1e9:.4f} nm")
print(f"phase length K: {K*1e9:.4f} nm")
print(f"90-degree impact parameter b90: {b90*1e9:.3f} nm")
print(f"Debye length: {debye(n_e)*1e9:.2f} nm")
print(f"largest collision phase: {max_phase:.3f} rad")
print(f"collision dephasing rate: {collision_rate(n_e):.2e} 1/s")
print(f"collisional FWHM at 1e19 1/cm^3: {coll19/pm:.2f} pm")
print(f"collisional FWHM at 1e20 1/cm^3: {coll20/pm:.2f} pm")
print(f"Voigt FWHM (thermal+natural+1e19 coll.): {voigt_width/pm:.2f} pm")
print(f"ion sound speed: {U:.0f} m/s")
print(f"shift at ion sound speed: {lam*U/c/pm:.3f} pm")
print(f"FWHM with shell expansion: {shell_width/pm:.2f} pm")
print(f"chosen central optical depth: {tau0:.0f} (no unit)")
print(f"optical depth at half maximum: {tau_half:.4f} (no unit)")
print(f"self-absorption broadening factor: {factor:.3f} (no unit)")
print(f"FWHM with self-absorption: {factor*width/pm:.2f} pm")
print(f"2 percent mirror band: {band/pm:.0f} pm")
print(f"band / Doppler FWHM: {band/width:.0f} (no unit)")
print("done: every assertion held")
```

It prints:

```
rest wavelength: 13.5 nm
temperature kT: 30.0 eV
mean tin mass: 118.71 u
rest energy M c^2: 1.1058e+11 eV
kT/(M c^2): 2.7130e-10 (no unit)
one-component velocity spread / c: 1.6471e-05 (no unit)
one-component velocity spread: 4938 m/s
factor 2 sqrt(2 ln2): 2.3548 (no unit)
relative FWHM: 3.8787e-05 (no unit)
wavelength standard deviation: 0.2224 pm
Doppler FWHM, formula: 0.5236 pm
Doppler FWHM, 3D gas numerically: 0.5236 pm
photon energy: 91.84 eV
Doppler FWHM in energy: 3.562 meV
mean second-order shift: 5.49e-06 pm
FWHM for mass number 112: 0.5391 pm
FWHM for mass number 124: 0.5123 pm
normal mass shift, 112 to 124: 0.0064 pm
chosen decay rate A: 1.0e+12 1/s
natural FWHM: 0.097 pm
ion charge number: 10 (no unit)
electron density: 1.0e+19 1/cm^3
mean electron speed: 3.666e+06 m/s
chosen dipole length: 0.0529 nm
phase length K: 0.0632 nm
90-degree impact parameter b90: 0.188 nm
Debye length: 12.88 nm
largest collision phase: 0.335 rad
collision dephasing rate: 6.47e+11 1/s
collisional FWHM at 1e19 1/cm^3: 0.13 pm
collisional FWHM at 1e20 1/cm^3: 0.91 pm
Voigt FWHM (thermal+natural+1e19 coll.): 0.65 pm
ion sound speed: 15615 m/s
shift at ion sound speed: 0.703 pm
FWHM with shell expansion: 1.41 pm
chosen central optical depth: 10 (no unit)
optical depth at half maximum: 0.6931 (no unit)
self-absorption broadening factor: 1.962 (no unit)
FWHM with self-absorption: 1.03 pm
2 percent mirror band: 270 pm
band / Doppler FWHM: 516 (no unit)
done: every assertion held
```
